# Why tilted grains lose in the growth of faceted films: a numerical check

```python
# Result under test: in a film of faceted grains the tip of the more tilted grain
# rises more slowly.  If the tips of two neighbours converge, the slower tip is
# buried at their boundary, and only then does the boundary sweep over the tilted
# grain.  If they diverge, the boundary moves into the more tilted grain from the
# start, without a burial.  Consequences: column width grows as height**0.5 and
# tilt spread falls as height**-0.5 (2D section).
# Symbols: tilt = angle of the fast (corner) direction from the film normal,
# positive to the right; v = normal speed of every facet; grain A is left of B;
# facet normals lie at tilt -45 deg and tilt +45 deg; tip = corner between them.
import heapq
import math
import numpy as np
from scipy import constants as const

Q = math.pi / 4
INF = float("inf")


def burial_times(spacing, tilt_a, tilt_b, v):
    """Candidate burial times of tips A and B (converging tips, equal start)."""
    d = tilt_a - tilt_b
    closing = v * (1 - math.cos(d) + math.sin(d))
    return (spacing * math.sin(Q - tilt_b) / closing,
            spacing * math.sin(Q + tilt_a) / closing)


def huygens(seed_x, seed_z, tip_steps, columns, n_steps):
    """Grow a periodic surface by square wavelets emitted from every column.
    tip_steps: displacement of each grain's corner per step (integer in x)."""
    tips = np.array(tip_steps, float)
    tilt = np.arctan2(tips[:, 0], tips[:, 1])
    inradius = np.hypot(tips[:, 0], tips[:, 1]) / math.sqrt(2)
    n = len(seed_x)
    h = np.zeros(columns)
    label = np.zeros(columns, int)
    for i in range(n):
        j = (i + 1) % n
        gap = int((seed_x[j] - seed_x[i]) % columns)
        d = np.arange(gap)
        from_left = seed_z[i] - d * math.tan(tilt[i] + Q)
        from_right = seed_z[j] - (d - gap) * math.tan(tilt[j] - Q)
        col = (int(seed_x[i]) + d) % columns
        h[col] = np.maximum(from_left, from_right)
        label[col] = np.where(from_left >= from_right, i, j)
    reach = int(tips[:, 1].max())
    offsets = np.arange(-reach, reach + 1)
    planes = [(inradius[:, None] - offsets * np.sin(tilt + s)[:, None])
              / np.cos(tilt + s)[:, None] for s in (-Q, Q)]
    wavelet = np.minimum(*planes)
    wavelet[np.abs(offsets)[None, :] > tips[:, 1][:, None]] = -np.inf
    death = np.full(n, np.inf)
    history = [label.copy()]
    for step in range(1, n_steps + 1):
        best = np.full(columns, -np.inf)
        new_label = label.copy()
        for k, d in enumerate(offsets):
            candidate = np.roll(h + wavelet[label, k], d)
            higher = candidate > best
            best[higher] = candidate[higher]
            new_label[higher] = np.roll(label, d)[higher]
        h, label = best, new_label
        history.append(label.copy())
        for g in range(n):
            if death[g] == np.inf:
                col = int(round(seed_x[g] + tips[g, 0] * step)) % columns
                z = seed_z[g] + tips[g, 1] * step
                if label[col] != g or abs(h[col] - z) > 1e-6:
                    death[g] = step
    return death, history


def track_facets(x, z, tilt, period, t_max):
    """Event-driven motion of straight facets at unit normal speed.
    Returns tip burial time and the grain that buried it."""
    n = len(x)
    m = 2 * n
    phi = np.empty(m)
    phi[0::2], phi[1::2] = tilt - Q, tilt + Q
    c = (np.repeat(x, 2) * np.sin(phi) + np.repeat(z, 2) * np.cos(phi)).tolist()
    sn = np.sin(phi).tolist()
    phi = phi.tolist()
    left = [(j - 1) % m for j in range(m)]
    right = [(j + 1) % m for j in range(m)]
    alive, version = [True] * m, [0] * m

    def vanishing_time(j):
        i, k = left[j], right[j]
        ci = c[i] - (period * sn[i] if i >= j else 0.0)
        ck = c[k] + (period * sn[k] if k <= j else 0.0)
        di, dk = phi[i] - phi[j], phi[k] - phi[j]
        length0 = ((ck - c[j] * math.cos(dk)) / math.sin(dk)
                   - (ci - c[j] * math.cos(di)) / math.sin(di))
        rate = math.tan(dk / 2) - math.tan(di / 2)
        return -length0 / rate if rate < 0 else INF

    heap = [(vanishing_time(j), j, 0) for j in range(m)]
    heapq.heapify(heap)
    death, killer = np.full(n, np.inf), np.full(n, -1)
    while heap:
        t, j, ver = heapq.heappop(heap)
        if t > t_max:
            break
        if not alive[j] or ver != version[j]:
            continue
        alive[j] = False
        i, k = left[j], right[j]
        if alive[j ^ 1]:
            death[j >> 1] = t
            killer[j >> 1] = (i if j % 2 == 0 else k) >> 1
        right[i], left[k] = k, i
        for f in (i, k):
            version[f] += 1
            heapq.heappush(heap, (vanishing_time(f), f, version[f]))
    return death, killer


# ---- pair of grains: wavelet growth against the derived formulas ----
gap = 300
seeds = [700, 1000]
tip_a, tip_b = (4, math.sqrt(84)), (-2, math.sqrt(96))
ta, tb = math.atan2(*tip_a), math.atan2(*tip_b)
r = 10 / math.sqrt(2)
death, history = huygens(seeds, [0, 0], [tip_a, tip_b], 1600, 100)
steps_a, steps_b = burial_times(gap, ta, tb, r)
assert steps_a < steps_b and abs(death[0] - steps_a) <= 1.01
assert death[1] == np.inf


def groove(lab):
    hit = np.flatnonzero((lab == 0) & (np.roll(lab, -1) == 1))
    assert len(hit) == 1
    return hit[0]


mean, half = (ta + tb) / 2, (ta - tb) / 2
before = (groove(history[45]) - groove(history[5])) / 40
after = (groove(history[100]) - groove(history[55])) / 45
before_formula = r * math.sin(mean) / math.cos(Q + half)
after_formula = r * math.sin(mean - Q) / math.cos(half)
# column resolution: two columns over the measured number of steps
assert abs(before - before_formula) < 2 / 40
assert abs(after - after_formula) < 2 / 45
assert before > 0 > after       # first into the less tilted grain, then back

# head start of the tilted grain reverses the outcome at the derived threshold
threshold = gap * math.tan(mean)
for factor, loser in ((0.7, 0), (1.3, 1)):
    d, _ = huygens(seeds, [factor * threshold, 0], [tip_a, tip_b], 1600, 90)
    assert d[loser] < np.inf and d[1 - loser] == np.inf
# unequal speeds: the lower rate of tip height loses, whatever its tilt
for rise_b, loser in ((8.90, 1), (9.43, 0)):
    d, _ = huygens(seeds, [0, 0], [tip_a, (-2, rise_b)], 1600, 90)
    assert d[loser] < np.inf and d[1 - loser] == np.inf

# ---- facet tracker against wavelet growth for ten grains ----
rng = np.random.default_rng(7)
shift = rng.permutation(np.arange(1, 13))[:10] * rng.choice([-1, 1], 10)
tips10 = [(int(s), math.sqrt(625 - int(s) ** 2)) for s in shift]
x10 = 250 * np.arange(10) + 125 + rng.integers(-60, 61, 10)
d_wave, _ = huygens(x10, np.zeros(10), tips10, 2500, 80)
d_track, _ = track_facets(x10.astype(float), np.zeros(10),
                          np.arcsin(shift / 25), 2500.0, 1e5)
d_track = d_track / (25 / math.sqrt(2))
assert np.sum(d_wave < np.inf) >= 2
# wavelets hop over slivers narrower than one step, hence two steps allowed
array_error = np.max(np.abs(np.minimum(d_wave, 80) - np.minimum(d_track, 80)))
assert array_error <= 2.0

# ---- film of many grains, lengths in units of the mean seed spacing ----
n_film = 30000
x = np.sort(rng.uniform(0, n_film, n_film))
tilt = rng.uniform(-Q, Q, n_film)
heights = np.array([30.0, 100.0, 300.0, 1000.0])
t_bury, killer = track_facets(x, np.zeros(n_film), tilt, float(n_film),
                              heights[-1] / math.sqrt(2) + 1)
dead = killer >= 0
right_way = np.mean(np.abs(tilt[killer[dead]]) < np.abs(tilt[dead]))
assert right_way == 1.0
assert t_bury[np.argmin(np.abs(tilt))] == np.inf
fraction, spread = [], []
for height in heights:
    live = t_bury > height / math.sqrt(2)
    fraction.append(live.mean())
    spread.append(math.sqrt(np.mean(tilt[live] ** 2)))
fraction, spread = np.array(fraction), np.array(spread)
estimate = 0.5 * np.sqrt(math.pi / (Q * heights))
ratio = fraction / estimate
assert np.all(ratio[2:] > 0.95) and np.all(ratio[2:] < 1.6)
width_exponent = -np.polyfit(np.log(heights), np.log(fraction), 1)[0]
tilt_exponent = np.polyfit(np.log(heights), np.log(spread), 1)[0]
# tolerances: counting noise of about a thousand survivors and early transient
assert abs(width_exponent - 0.5) < 0.06
assert abs(tilt_exponent + 0.5) < 0.08

# ---- scatter of starting heights, tilts within 30 degrees ----
n_s = 6000
xs = np.arange(n_s) + 0.5 + rng.uniform(-0.25, 0.25, n_s)
tilts = rng.uniform(-math.pi / 6, math.pi / 6, n_s)
scatter_range = 0.1
results = []
for zs in (np.zeros(n_s), rng.uniform(0, scatter_range, n_s)):
    ts, ks = track_facets(xs, zs, tilts, float(n_s), 100 / math.sqrt(2))
    gone = ks >= 0
    wrong = np.mean(np.abs(tilts[ks[gone]]) > np.abs(tilts[gone]))
    results.append((wrong, math.sqrt(np.mean(tilts[~gone] ** 2))))
start_rms = math.sqrt(np.mean(tilts ** 2))
assert results[0][0] == 0 and 0 < results[1][0] < 0.5
assert results[1][1] < start_rms / 2


# ---- starvation of a 90-degree groove, free molecular flow ----
def groove_flux(sticking, cells=400):
    edge = np.linspace(0, 1, cells + 1)
    u = (edge[1:] + edge[:-1]) / 2
    inv = 1 / np.hypot(u[:, None], edge[None, :])
    kernel = u[:, None] / 2 * (inv[:, :-1] - inv[:, 1:])
    sky = 0.5 * (1 + u / np.sqrt(1 + u * u))
    flux = np.linalg.solve(np.eye(cells) - (1 - sticking) * kernel, sky)
    balance = np.mean(sticking * flux + (1 - sticking) * flux * sky)
    assert abs(balance - math.sqrt(0.5)) < 2e-3   # particles are conserved
    return 1 - flux[0] / flux[-1]


low_sticking = 0.01
starve_low, starve_one = groove_flux(low_sticking), groove_flux(1.0)
assert starve_low < starve_one

# ---- worked example: rough conditions of diamond deposition ----
spacing, speed = 100.0, 500.0                   # nm, nm/h
a, b = math.radians(20), math.radians(-5)
time_a, time_b = burial_times(spacing, a, b, speed)
m_ab, h_ab = (a + b) / 2, (a - b) / 2
sweep = speed * math.sin(m_ab - Q) / math.cos(h_ab)
T_sub, T_gas, p_torr, d_h2 = 1100.0, 1500.0, 30.0, 0.27e-9
mfp = const.k * T_gas / (math.sqrt(2) * math.pi * d_h2 ** 2 * p_torr * const.torr)
gamma, atom_density = 5.0, 1.76e29              # J/m2, 1/m3, rough
capillary = gamma / atom_density / (const.k * T_sub) * 1e9
deg = math.degrees

print(f"Grid pair: tilts {deg(ta):.2f} and {deg(tb):.2f} deg, spacing {gap} columns")
print(f"Grid pair: tip A buried at step {death[0]:.0f}, formula {steps_a:.2f} steps")
print(f"Grid groove before burial: {before:.3f}, formula {before_formula:.3f} columns/step")
print(f"Grid groove after burial: {after:.3f}, formula {after_formula:.3f} columns/step")
print(f"Grid head-start threshold: {threshold:.1f} columns (tested at 0.7 and 1.3 times)")
print(f"Ten grains: largest burial-time difference {array_error:.2f} steps")
print(f"Example seed spacing: {spacing:.0f} nm; facet speed: {speed:.0f} nm/h")
print(f"Example tilts A, B: {deg(a):.0f}, {deg(b):.0f} deg")
print(f"Tip height rates A, B: {math.sqrt(2)*speed*math.cos(a):.1f}, "
      f"{math.sqrt(2)*speed*math.cos(b):.1f} nm/h")
print(f"Boundary direction before burial: {deg(m_ab):.1f} deg")
print(f"Candidate burial times A, B: {time_a:.3f}, {time_b:.3f} h")
print(f"Tip A height at burial: {math.sqrt(2)*speed*time_a*math.cos(a):.1f} nm")
print(f"Tip B height at that time: {math.sqrt(2)*speed*time_a*math.cos(b):.1f} nm")
print(f"Boundary direction after burial: {deg(m_ab - Q):.1f} deg")
print(f"Lateral boundary velocity after burial: {sweep:.1f} nm/h")
print(f"Head start that saves A: {spacing*math.tan(m_ab):.2f} nm")
print(f"Speed advantage that saves A: {100*(math.cos(b)/math.cos(a)-1):.2f} percent")
print(f"Film: {n_film} grains, tilts uniform within {deg(Q):.0f} deg")
print(f"Film: tips buried {dead.sum()}, by a less tilted grain {100*right_way:.1f} percent")
for i, height in enumerate(heights):
    print(f"Height {height*spacing/1000:.0f} um, time {height*spacing/(math.sqrt(2)*speed):.1f} h: "
          f"surviving tips {100*fraction[i]:.2f} percent, low estimate {100*estimate[i]:.2f} percent")
    print(f"   mean spacing of surviving tips {spacing/fraction[i]/1000:.3f} um, rms tilt {deg(spread[i]):.2f} deg, "
          f"equivalent speed difference {100*(1/math.cos(spread[i])-1):.3f} percent")
print(f"Fitted exponent of tip spacing: {width_exponent:.3f}")
print(f"Fitted exponent of rms tilt: {tilt_exponent:.3f}")
print(f"Scatter runs: {n_s} grains, tilts within 30 deg, initial rms {deg(start_rms):.2f} deg")
print(f"Scatter runs: start heights spread over {scatter_range*spacing:.0f} nm, film height "
      f"{100*spacing/1000:.0f} um")
print(f"Burials by a more tilted grain: equal starts {100*results[0][0]:.1f}, "
      f"scattered {100*results[1][0]:.1f} percent")
print(f"Final rms tilt: equal starts {deg(results[0][1]):.2f}, scattered {deg(results[1][1]):.2f} deg")
print(f"Groove supply deficit, sticking {low_sticking}: {100*starve_low:.2f} percent")
print(f"Groove supply deficit, sticking 1: {100*starve_one:.1f} percent")
print(f"Gas: {T_gas:.0f} K, {p_torr:.0f} Torr, molecule diameter {d_h2*1e9:.2f} nm")
print(f"Gas mean free path: {mfp*1e6:.1f} um")
print(f"Substrate {T_sub:.0f} K, surface energy {gamma:.0f} J/m2, atoms {atom_density:.2e} per m3")
print(f"Capillary length: {capillary:.2f} nm, relative to spacing {100*capillary/spacing:.1f} percent")
print("all good")
```

It prints:

```
Grid pair: tilts 23.58 and -11.54 deg, spacing 300 columns
Grid pair: tip A buried at step 47, formula 46.74 steps
Grid groove before burial: 1.625, formula 1.609 columns/step
Grid groove after burial: -4.667, formula -4.665 columns/step
Grid head-start threshold: 31.6 columns (tested at 0.7 and 1.3 times)
Ten grains: largest burial-time difference 0.94 steps
Example seed spacing: 100 nm; facet speed: 500 nm/h
Example tilts A, B: 20, -5 deg
Tip height rates A, B: 664.5, 704.4 nm/h
Boundary direction before burial: 7.5 deg
Candidate burial times A, B: 0.297, 0.351 h
Tip A height at burial: 197.2 nm
Tip B height at that time: 209.0 nm
Boundary direction after burial: -37.5 deg
Lateral boundary velocity after burial: -311.8 nm/h
Head start that saves A: 13.17 nm
Speed advantage that saves A: 6.01 percent
Film: 30000 grains, tilts uniform within 45 deg
Film: tips buried 29010, by a less tilted grain 100.0 percent
Height 3 um, time 4.2 h: surviving tips 18.39 percent, low estimate 18.26 percent
   mean spacing of surviving tips 0.544 um, rms tilt 6.91 deg, equivalent speed difference 0.732 percent
Height 10 um, time 14.1 h: surviving tips 10.13 percent, low estimate 10.00 percent
   mean spacing of surviving tips 0.987 um, rms tilt 3.87 deg, equivalent speed difference 0.229 percent
Height 30 um, time 42.4 h: surviving tips 5.96 percent, low estimate 5.77 percent
   mean spacing of surviving tips 1.677 um, rms tilt 2.26 deg, equivalent speed difference 0.078 percent
Height 100 um, time 141.4 h: surviving tips 3.30 percent, low estimate 3.16 percent
   mean spacing of surviving tips 3.027 um, rms tilt 1.22 deg, equivalent speed difference 0.023 percent
Fitted exponent of tip spacing: 0.489
Fitted exponent of rms tilt: -0.493
Scatter runs: 6000 grains, tilts within 30 deg, initial rms 17.07 deg
Scatter runs: start heights spread over 10 nm, film height 10 um
Burials by a more tilted grain: equal starts 0.0, scattered 5.2 percent
Final rms tilt: equal starts 2.84, scattered 3.01 deg
Groove supply deficit, sticking 0.01: 0.77 percent
Groove supply deficit, sticking 1: 41.3 percent
Gas: 1500 K, 30 Torr, molecule diameter 0.27 nm
Gas mean free path: 16.0 um
Substrate 1100 K, surface energy 5 J/m2, atoms 1.76e+29 per m3
Capillary length: 1.87 nm, relative to spacing 1.9 percent
all good
```
